**Filled lowest Landau level: pair function and interaction energy**

For spin-polarized electrons that fill the lowest Landau level in a plane with a neutralizing background, the program tests g(r) = 1 − exp(−r²/(2l²)) and an interaction energy of −√(π/8) e²/l per electron. Here l is the magnetic length, e the elementary charge and g the pair density divided by the squared electron density. The program asserts symbolically that the first four orbitals have the lowest kinetic energy, and numerically that a three-electron determinant has the pair density given by its density matrix. It also asserts that explicit orbital sums reproduce the uniform density and g(r), and that quadrature of the summed g gives a hole of one electron and the stated energy. Exchange sums for orbitals 0, 3 and 10, computed without g, all come out as 1.253314 e²/l, which is √(π/2) e²/l. Neutral discs of 15, 30 and 60 electrons extrapolate to −0.62694 e²/l, against −0.626657 e²/l from the formula; the asserted tolerance is 0.005 e²/l. For a model layer at 10 T with effective mass 0.05 and dielectric constant 20, the interaction energy is −5.561 meV per electron, to first order in the interaction.

## Check in Python

```python
"""
Filled, spin-polarized lowest Landau level of a strictly two-dimensional
electron gas with a uniform neutralizing background. Result under test:
    g(r) = 1 - exp(-r^2/(2 l^2)),   E_int/N = -sqrt(pi/8) e^2/l
l = magnetic length, n = 1/(2 pi l^2) = density, g = pair function,
E_int/N = interaction energy per electron (background included).
Numerical work uses l = 1 and e^2 = 1; z = x + i y is the position.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import gammaln, j0, j1, jv


def gauss_grid(upper, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return 0.5 * upper * (nodes + 1), 0.5 * upper * weights


def orbital(k, z):
    """Normalized lowest-level orbital with angular momentum k."""
    r = np.maximum(np.abs(z), 1e-300)
    log_norm = 0.5 * (np.log(2 * np.pi) + k * np.log(2) + gammaln(k + 1))
    return np.exp(k * np.log(r) - r**2 / 4 - log_norm + 1j * k * np.angle(z))


def density_matrix(z1, z2, count):
    return sum(orbital(k, z1) * np.conj(orbital(k, z2)) for k in range(count))


# Hamiltonian in units of hbar*omega_c acting on unnormalized orbitals
x, y = sp.symbols("x y", real=True)
ell = sp.symbols("l", positive=True)
gaussian = sp.exp(-(x**2 + y**2) / (4 * ell**2))


def momentum_x(f):
    return -sp.I * sp.diff(f, x) + y / (2 * ell**2) * f


def momentum_y(f):
    return -sp.I * sp.diff(f, y) - x / (2 * ell**2) * f


def level_residual(polynomial, level):
    f = polynomial * gaussian
    hf = ell**2 / 2 * (momentum_x(momentum_x(f)) + momentum_y(momentum_y(f)))
    return sp.simplify(sp.expand((hf - level * f) / gaussian))


for k in range(4):
    assert level_residual((x + sp.I * y)**k, sp.Rational(1, 2)) == 0
# the conjugate polynomial lies one level higher
assert level_residual(x - sp.I * y, sp.Rational(3, 2)) == 0

# Pair density of three electrons from the determinant itself
axis = np.linspace(-10, 10, 121)
step = axis[1] - axis[0]
gx, gy = np.meshgrid(axis, axis)
z3 = (gx + 1j * gy).ravel()
z1, z2 = 0.7 + 0.4j, -0.5 + 1.1j
matrix = np.empty((z3.size, 3, 3), complex)
for k in range(3):
    matrix[:, k, 0] = orbital(k, z1)
    matrix[:, k, 1] = orbital(k, z2)
    matrix[:, k, 2] = orbital(k, z3)
wave_squared = np.abs(np.linalg.det(matrix))**2 / 6
pair_determinant = 3 * 2 * wave_squared.sum() * step**2
pair_wick = (density_matrix(z1, z1, 3) * density_matrix(z2, z2, 3)).real \
    - abs(density_matrix(z1, z2, 3))**2
assert abs(pair_determinant - pair_wick) < 1e-10

# Uniform density and pair function from explicit orbital sums
density = 1 / (2 * np.pi)
points = np.array([0.0, 1.3 + 0.2j, -2.5j, 4 + 2j])
summed_density = density_matrix(points, points, 120).real
assert np.max(np.abs(summed_density / density - 1)) < 1e-10
centre = 1.0 + 0.5j


def summed_g(r, angle):
    other = centre + r * np.exp(1j * angle)
    n1 = density_matrix(centre, centre, 160).real
    n2 = density  # uniformity of the summed density was tested above
    return 1 - np.abs(density_matrix(centre, other, 160))**2 / (n1 * n2)


def formula_g(r):
    return 1 - np.exp(-r**2 / 2)


r_hole, w_hole = gauss_grid(9.0, 80)
angles = 2 * np.pi * np.arange(24) / 24
g_grid = summed_g(r_hole[:, None], angles[None, :])
assert np.max(np.abs(g_grid - formula_g(r_hole)[:, None])) < 1e-10
hole_profile = (1 - g_grid).mean(axis=1)
hole_charge = density * 2 * np.pi * np.sum(w_hole * r_hole * hole_profile)
energy_hole = -0.5 * density * 2 * np.pi * np.sum(w_hole * hole_profile)
energy_formula = -np.sqrt(np.pi / 8)
assert abs(hole_charge - 1) < 1e-10
assert abs(energy_hole - energy_formula) < 1e-10

# Exchange integrals from the orbitals, without using g
n_max = 60
r, w_r = gauss_grid(19.0, 220)
q, w_q = gauss_grid(8.0, 180)
radial = np.array([orbital(k, r).real for k in range(n_max)])
overlap = 2 * np.pi * (radial * r * w_r) @ radial.T
assert np.max(np.abs(np.diag(overlap) - 1)) < 1e-10
exchange = np.zeros((n_max, n_max))
for dk in range(n_max):
    bessel = jv(dk, np.outer(q, r))
    products = radial[:n_max - dk] * radial[dk:] * (2 * np.pi * r * w_r)
    form_factor = bessel @ products.T
    values = w_q @ form_factor**2
    for k, value in enumerate(values):
        exchange[k, k + dk] = exchange[k + dk, k] = value
bulk_orbitals = (0, 3, 10)
exchange_sums = [exchange[k].sum() for k in bulk_orbitals]
for value in exchange_sums:
    assert abs(value - np.sqrt(np.pi / 2)) < 1e-8

# Finite discs: exchange plus electrostatics of electrons and background
r_d, w_d = gauss_grid(19.0, 800)
q_d, w_qd = gauss_grid(40.0, 1500)
bessel_zero = j0(np.outer(q_d, r_d))


def disc_energies(count):
    profile = sum(np.abs(orbital(k, r_d))**2 for k in range(count))
    electrons = bessel_zero @ (2 * np.pi * r_d * w_d * profile)
    radius = np.sqrt(2 * count)
    background = 2 * count * j1(q_d * radius) / (q_d * radius)
    direct = 0.5 * np.sum(w_qd * (electrons - background)**2) / count
    return direct, -0.5 * exchange[:count, :count].sum() / count


sizes = np.array([15, 30, 60])
discs = np.array([disc_energies(count) for count in sizes])
totals = discs.sum(axis=1)
size_terms = np.column_stack([np.ones(3), sizes**-0.5, 1.0 / sizes])
extrapolated = np.linalg.solve(size_terms, totals)[0]
# remaining finite-size terms beyond 1/N set this tolerance
assert abs(extrapolated - energy_formula) < 5e-3
# direct energy per electron is an edge effect and must fade with size
assert discs[2, 0] < 0.6 * discs[0, 0]

# Model example; SI constants, e^2 (Gaussian) = e^2/(4 pi eps0)
field, mass_ratio, kappa = 10.0, 0.05, 20.0
length = np.sqrt(const.hbar / (const.e * field))
mev = const.e * 1e-3
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * kappa * length) / mev
cyclotron = const.hbar * const.e * field / (mass_ratio * const.m_e) / mev
interaction = energy_hole * coulomb

print("Tests in units l = 1, e^2 = 1")
print(f"three-electron pair density, determinant: {pair_determinant:.8f} l^-4")
print(f"three-electron pair density, from rho:    {pair_wick:.8f} l^-4")
print(f"bulk density from orbital sum: {summed_density[1]:.6f} l^-2")
for distance in (0.5, 1.0, 2.0, 3.0):
    print(f"g at r = {distance:.1f} l: orbital sum "
          f"{float(summed_g(distance, 0.3)):.6f}, "
          f"formula {formula_g(distance):.6f}")
print(f"distance where g = 1/2: {np.sqrt(2 * np.log(2)):.4f} l")
print(f"charge missing in the hole: {hole_charge:.6f} electrons")
print(f"energy per electron from summed g: {energy_hole:.6f} e^2/l")
print(f"-sqrt(pi/8):                       {energy_formula:.6f} e^2/l")
for k, value in zip(bulk_orbitals, exchange_sums):
    print(f"exchange sum of orbital {k}: {value:.6f} e^2/l")
print("Neutral discs, energy per electron in e^2/l")
for count, (direct, exch), total in zip(sizes, discs, totals):
    print(f"N = {count}: direct+background {direct:.5f}, "
          f"exchange {exch:.5f}, total {total:.5f}")
print(f"extrapolated to infinite N: {extrapolated:.5f} e^2/l")
print("Model example")
print(f"magnetic field: {field:.1f} T")
print(f"effective mass: {mass_ratio:.2f} electron masses")
print(f"dielectric constant: {kappa:.1f}")
print(f"magnetic length l: {length * 1e9:.3f} nm")
print(f"density n: {1e-4 / (2 * np.pi * length**2):.4e} cm^-2")
print(f"half-height distance of g: "
      f"{np.sqrt(2 * np.log(2)) * length * 1e9:.3f} nm")
print(f"Coulomb energy e^2/(kappa l): {coulomb:.3f} meV")
print(f"cyclotron energy: {cyclotron:.3f} meV")
print(f"ratio Coulomb/cyclotron: {coulomb / cyclotron:.3f}")
print(f"interaction energy per electron: {interaction:.3f} meV")
print(f"kinetic energy per electron: {cyclotron / 2:.3f} meV")
print(f"kinetic plus interaction: {cyclotron / 2 + interaction:.3f} meV")
print("all tests passed")
```

Running it gives:

```
Tests in units l = 1, e^2 = 1
three-electron pair density, determinant: 0.01439337 l^-4
three-electron pair density, from rho:    0.01439337 l^-4
bulk density from orbital sum: 0.159155 l^-2
g at r = 0.5 l: orbital sum 0.117503, formula 0.117503
g at r = 1.0 l: orbital sum 0.393469, formula 0.393469
g at r = 2.0 l: orbital sum 0.864665, formula 0.864665
g at r = 3.0 l: orbital sum 0.988891, formula 0.988891
distance where g = 1/2: 1.1774 l
charge missing in the hole: 1.000000 electrons
energy per electron from summed g: -0.626657 e^2/l
-sqrt(pi/8):                       -0.626657 e^2/l
exchange sum of orbital 0: 1.253314 e^2/l
exchange sum of orbital 3: 1.253314 e^2/l
exchange sum of orbital 10: 1.253314 e^2/l
Neutral discs, energy per electron in e^2/l
N = 15: direct+background 0.01013, exchange -0.56965, total -0.55952
N = 30: direct+background 0.00714, exchange -0.58598, total -0.57884
N = 60: direct+background 0.00504, exchange -0.59776, total -0.59272
extrapolated to infinite N: -0.62694 e^2/l
Model example
magnetic field: 10.0 T
effective mass: 0.05 electron masses
dielectric constant: 20.0
magnetic length l: 8.113 nm
density n: 2.4180e+11 cm^-2
half-height distance of g: 9.552 nm
Coulomb energy e^2/(kappa l): 8.874 meV
cyclotron energy: 23.154 meV
ratio Coulomb/cyclotron: 0.383
interaction energy per electron: -5.561 meV
kinetic energy per electron: 11.577 meV
kinetic plus interaction: 6.016 meV
all tests passed
```
